# Interband tunnelling exponents: one parabolic band against two symmetric bands

## Problem

A semiconductor has a gap $E_g$. Its conduction-band edge and its valence-band edge have the same effective mass $m$, and the two bands are mirror images of each other about midgap. A uniform field of magnitude $F$ pushes electrons towards $+x$. An electron at the valence-band edge tunnels across the gap and emerges at the conduction-band edge, with no momentum transverse to the field.

Write the WKB tunnelling factor as $e^{-S}$. Find $S$, and evaluate it for a GaN-like tunnel junction with the rough typical values $E_g=3.4$ eV, $m=0.20$ electron masses and $F=8$ MV/cm.

**Conventions.** The electron's total energy is fixed, while the local band edges fall by $eF$ per unit length. Let $x=0$ be the point where the electron's energy meets the valence edge. Its energy above the local valence edge is then

$$u=eFx ,$$

and it meets the conduction edge at $u=E_g$, after a path $L=E_g/(eF)$. In the gap the wave amplitude decays as $\exp(-\int\kappa\,dx)$. The probability is the square of the amplitude, so

$$S=2\int_0^L\kappa\,dx=\frac{2}{eF}\int_0^{E_g}\kappa(u)\,du .$$

Prefactors of $e^{-S}$ are left aside.

## A tempting solution

Near the conduction edge the energy is $E_g+\hbar^2k^2/2m$ above the valence edge. Setting this equal to $u$ and putting $k=i\kappa$ gives

$$\hbar^2\kappa_1^2=2m(E_g-u).$$

The gap now looks like a triangular barrier of height $E_g$. Since $\int_0^{E_g}\sqrt{E_g-u}\,du=\tfrac23E_g^{3/2}$,

$$S_1=\frac{2}{eF}\,\frac{\sqrt{2m}}{\hbar}\,\frac23E_g^{3/2}
=\frac{4\sqrt{2m}\,E_g^{3/2}}{3\hbar eF}.$$

For the numbers, let $\kappa_0=\sqrt{2mE_g}/\hbar=4.225$ nm$^{-1}$ be the decay constant at the start of the path. The path length is $L=3.4\ \mathrm{V}/(0.8\ \mathrm{V/nm})=4.25$ nm. Then

$$S_1=\tfrac43\kappa_0L=\tfrac43\times4.225\times4.25=23.9 .$$

The valence band has the same edge mass, so it seems to have nothing to add.

## Where it fails

The integration is sound. The linear barrier with a parabolic band can be solved with Airy functions. Take the solution that is purely outgoing beyond the barrier, and compare its density at the entry point with that of the outgoing wave, each multiplied by the magnitude of the local wave number. The logarithm of this ratio is 23.952, against $S_1=23.940$. The difference agrees with the first correction to the Airy asymptotics, $5/(18S_1)=0.012$.

The fault is in the dispersion relation. At $u=0$ the electron is at the valence-band edge, where it is in an allowed state with $k=0$. Its decay constant must therefore vanish there. The formula for $\kappa_1$ instead gives its largest value, $\kappa_0$, at that point. An expansion valid close to the conduction edge has been carried across the whole gap, to a place where another band begins. Equal edge masses fix how $\kappa$ behaves near each end, but they do not allow one end's parabola to be used at the other.

## Correct solution

**The dispersion.** Measure energy from midgap, $\varepsilon=u-E_g/2$. The gap and the edge masses alone do not fix the dispersion across the whole gap. A minimal model couples the two mirror-image bands only to each other, through a term linear in $k$, and leaves out any other dependence on $k$, including the free-electron term $\hbar^2k^2/2m_0$ with $m_0$ the free-electron mass:

$$H=\hbar vk\,\sigma_z+\frac{E_g}{2}\sigma_x ,$$

where $\sigma_z,\sigma_x$ are Pauli matrices and $v$ is a velocity still to be fixed. These matrices anticommute and each squares to one, so the cross terms in $H^2$ cancel and

$$\varepsilon^2=\frac{E_g^2}{4}+\hbar^2v^2k^2 .$$

For small $k$ the upper band is

$$\varepsilon=\frac{E_g}{2}\sqrt{1+\frac{4\hbar^2v^2k^2}{E_g^2}}\approx\frac{E_g}{2}+\frac{\hbar^2v^2k^2}{E_g}.$$

The last term must equal $\hbar^2k^2/2m$, hence $v^2=E_g/(2m)$. The lower band has the opposite sign and the same magnitude of mass.

In the gap put $k=i\kappa$, so that $k^2=-\kappa^2$:

$$\hbar^2\kappa_2^2=\frac{2m}{E_g}\left(\frac{E_g^2}{4}-\varepsilon^2\right).$$

With $\varepsilon=u-E_g/2$, the bracket is $(E_g/2-\varepsilon)(E_g/2+\varepsilon)=(E_g-u)u$. Therefore

$$\hbar^2\kappa_2^2=2m\,\frac{u(E_g-u)}{E_g}.$$

This vanishes at both edges. Near $u=E_g$ it reduces to $2m(E_g-u)$, as the conduction mass requires; near $u=0$ it reduces to $2mu$, as the valence mass requires.

**The exponent.** Substitute $u=\frac{E_g}{2}(1+\sin\theta)$. Then $u(E_g-u)=\frac{E_g^2}{4}\cos^2\theta$ and $du=\frac{E_g}{2}\cos\theta\,d\theta$, so

$$\int_0^{E_g}\sqrt{u(E_g-u)}\,du=\frac{E_g^2}{4}\int_{-\pi/2}^{\pi/2}\cos^2\theta\,d\theta=\frac{\pi E_g^2}{8}.$$

Hence

$$S_2=\frac{2}{eF}\,\frac{1}{\hbar}\sqrt{\frac{2m}{E_g}}\,\frac{\pi E_g^2}{8}
=\frac{\pi\sqrt{2m}\,E_g^{3/2}}{4\hbar eF}.$$

Gap, mass and field enter both exponents in the same way, and they cancel in the ratio:

$$\boxed{\frac{S_2}{S_1}=\frac{\pi/4}{4/3}=\frac{3\pi}{16}\approx0.589}$$

In this two-band model the exponent is the tempting one multiplied by $3\pi/16$, a reduction of 41 % relative to $S_1$. Coupling to other bands can change the factor even when the gap and edge masses stay the same.

**The numbers.** In terms of the same $\kappa_0$ and $L$,

$$S_2=\frac{\pi}{4}\kappa_0L=0.7854\times4.225\times4.25=14.1 .$$

The WKB factor is $7.5\times10^{-7}$ instead of $4.0\times10^{-11}$. A 41 % change in the exponent raises the factor by about $1.9\times10^4$.

**A check without WKB.** In a uniform field the wave number obeys $\hbar\,dk/dt=eF$, so $H$ becomes a two-level problem in time. Its uncoupled levels $\pm\hbar vk$ separate at the rate $2veF$, and their coupling is $E_g/2$. The Landau–Zener formula gives the probability of ending in the upper band as

$$P=\exp\left[-\frac{2\pi(E_g/2)^2}{\hbar\,(2veF)}\right]=\exp\left[-\frac{\pi E_g^2}{4\hbar veF}\right].$$

Because $v=\sqrt{E_g/2m}$, we have $E_g^2/v=\sqrt{2m}\,E_g^{3/2}$, and the exponent is $S_2$. Numerical integration of the two-level equation over a long but finite range of $k$ gives $-\ln P=14.091$, against $S_2=14.102$. At twice the field both values are 7.051.

## What produces the reduction

Dividing the two dispersion relations gives

$$\frac{\kappa_2}{\kappa_1}=\sqrt{\frac{u}{E_g}} .$$

The two decay constants agree near the conduction edge and differ most, in ratio, near the valence edge.

A partial repair separates two contributions. Keep parabolic bands, but measure the decay from the nearer edge. The two halves of the gap then contribute equally:

$$S_n=2\times\frac{2\sqrt{2m}}{\hbar eF}\int_0^{E_g/2}\sqrt{w}\,dw
=\frac{8\sqrt{2m}}{3\hbar eF}\left(\frac{E_g}{2}\right)^{3/2}=\frac{S_1}{\sqrt2}.$$

This is 16.9 in the example. Letting $\kappa$ vanish at the valence edge thus removes 7.0 from the exponent. The smooth joining of the bands near midgap, in place of a cusp, removes a further 2.8.

The ratio also matters when data are fitted. Suppose tunnelling follows the two-band law but is analysed with $S_1$. Since $S_1\propto\sqrt m/F$, the fit at fixed gap and field returns a mass $(3\pi/16)^2m=0.069$ electron masses instead of 0.20. If the mass is held at 0.20, the fit needs a field of 13.6 MV/cm instead of 8.

## When the factor changes

**Unequal masses.** Let $m_c$ and $m_v$ be the conduction and valence edge masses. An interpolation with the right behaviour at each edge is

$$\frac1{\kappa^2}=\frac{\hbar^2}{2m_c(E_g-u)}+\frac{\hbar^2}{2m_vu}.$$

For $m_c=m_v=m$ the right side is $\hbar^2E_g/[2m\,u(E_g-u)]$, which is the two-band result. For $m_v\to\infty$ the second term disappears at every $u>0$, and $S$ tends to $S_1$. Within this interpolation, the one-band formula is the limit of an infinitely heavy valence band. With $m_v=1.5$ electron masses and $m_c$ kept at 0.20, the exponent is 20.1, or $0.84\,S_1$. This value depends on the interpolation: adding to $H$ a term proportional to $k^2$, the same for both bands, and matching the same two edge masses gives 18.7 instead. The free-electron term left out of $H$ is of this kind: restoring it with $m_c$ held at 0.20 gives $m_v=0.33$ electron masses and an exponent of 15.8.

**Non-uniform field.** In a symmetric abrupt junction the field rises linearly to a peak and falls again. Keep the peak at $F$ and let the total band bending be $E_g$. With $t=u/E_g$, constant space charge on each side makes the square of the field proportional to the energy measured from the nearer end, so the local field is $F\sqrt{2\min(t,1-t)}$. The integrals become

$$S_1^{J}=2\kappa_0L\left[\int_0^{1/2}\sqrt{\frac{1-t}{2t}}\,dt+\int_{1/2}^1\frac{dt}{\sqrt2}\right]
=\sqrt2\,\kappa_0L\left(1+\frac{\pi}{4}\right),$$

where $t=\sin^2\theta$ gives $\int_0^{1/2}\sqrt{(1-t)/t}\,dt=\frac{\pi}{4}+\frac12$. For two bands the halves are equal:

$$S_2^{J}=4\kappa_0L\int_0^{1/2}\sqrt{\frac{1-t}{2}}\,dt
=\frac{4\sqrt2}{3}\kappa_0L\left(1-2^{-3/2}\right).$$

The values are 45.3 and 21.9, with ratio 0.483. The weak field near the valence edge lengthens the part of the path where $\kappa_1$ is largest and $\kappa_2$ is small. The factor $3\pi/16$ therefore belongs to a uniform field and to the symmetric two-band dispersion.

**Transverse motion.** Let $E_\perp=\hbar^2k_\perp^2/2m$, with the same mass in all directions. The dispersion becomes $\varepsilon^2=E_g^2/4+E_gE_\perp+\hbar^2v^2k_x^2$. The exponent is proportional to the area of a half disc whose squared radius has grown from $E_g^2/4$ to $E_g^2/4+E_gE_\perp$, so

$$S_2(E_\perp)=S_2\left(1+\frac{4E_\perp}{E_g}\right).$$

An energy $E_\perp=kT=25.9$ meV at 300 K raises $S_2$ from 14.1 to 14.5. An energy of 60 meV adds one to the exponent, so tunnelling favours small transverse momentum.

## Beside a real junction

The chosen gap and electron mass are roughly those of GaN, and fields of several MV/cm are reached in heavily doped or polarization-assisted GaN tunnel junctions. Equal masses are an assumption, and the upper valence bands of GaN are heavy. The interpolation above would then move the exponent from 14.1 to 20.1, but only if a heavy band is the one joined to the conduction band through the gap. Symmetry can prevent this at zero transverse momentum, and a lighter valence band that does couple to the conduction band can then govern the decay. With equal masses, an abrupt doped junction with the same peak field and a total band bending of just $E_g$ gives 21.9. This is the threshold at which tunnelling becomes possible; with 0.3 eV more bending at the same peak field, the WKB exponent at the middle of the energy window is 19.7. For a relative permittivity of about 8.9, the symmetric junction at this threshold needs roughly $9\times10^{19}$ ionized dopants per cm$^3$ on each side, or about $1.1\times10^{20}$ for a permittivity near 10.4, as quoted for fields along the c axis, so 8 MV/cm is a demanding value for doping alone. The values 21.9 and 19.7 assume constant space charge up to the ends of the junction. At such doping and a mass of 0.20 the carriers are degenerate, with a Fermi level roughly 0.34 eV inside each band, and they screen the dopants near the ends. A local zero-temperature estimate at the same peak field then gives about 29 and 21 instead, and the band bending at zero bias is about 4.1 eV rather than $E_g$. Gap changes are less important here. With mass and field fixed, and 3.4 eV taken as the gap at 300 K, a rough gap slope of $-0.45$ meV/K lowers $S_2$ to 13.8 at 400 K, and a rough doping-induced shrinkage of 0.15 eV lowers it to 13.2. The field is about 2.3 times a rough long-junction breakdown field of 3.5 MV/cm. However, a carrier starting at rest can gain no more than $E_g$ from a total drop of $E_g$, while creating an electron–hole pair costs at least that much. Avalanche is therefore not expected while the total drop stays at $E_g$. In the symmetric degenerate junction that drop corresponds to a forward bias of about 0.7 V; at zero or reverse bias the drop exceeds $E_g$, and this argument alone no longer excludes pair creation. Tunnelling through traps or with the help of phonons is not included, so $e^{-S_2}$ is not a prediction of the device current.

## Values computed for the example and the checks

```
INPUTS (rough typical values)
gap = 3.40 eV
band-edge mass = 0.20 electron masses
field = 8.00 MV/cm
UNIFORM FIELD
tunnel path length = 4.250 nm
peak kappa, one-band = 4.225 1/nm
peak kappa, two-band = 2.112 1/nm
S one-band = 23.940 (dimensionless)
S two-band = 14.102 (dimensionless)
ratio S two/one by quadrature = 0.589049
3 pi/16 = 0.589049
reduction of exponent = 41.1 %
WKB factor one-band = 4.009e-11
WKB factor two-band = 7.511e-07
WKB factor ratio two/one = 1.873e+04
INDEPENDENT CHECKS
edge mass from diagonalization = 0.20002 electron masses
one-band exponent from Airy solution = 23.952
two-band exponent from dynamics = 14.091
same at twice the field = 7.051
formula at twice the field = 7.051
OTHER ONE-BAND READINGS
S nearest-edge parabolic = 16.928
ratio two-band/nearest-edge = 0.8330
apparent one-band mass = 0.0694 electron masses
apparent one-band field = 13.58 MV/cm
NEGLECTED EFFECTS
heavy valence mass (rough) = 1.50 electron masses
S with heavy valence mass = 20.085
ratio heavy-valence/one-band = 0.8390
S one-band, abrupt junction = 45.335
S two-band, abrupt junction = 21.886
ratio two/one, abrupt junction = 0.4828
kT at 300 K = 25.85 meV
S two-band with transverse energy kT = 14.531
transverse energy adding 1 to S = 60.3 meV
gap slope (rough) = -0.45 meV/K
gap at 400 K = 3.355 eV
S two-band at 400 K = 13.823
doping gap shrinkage (rough) = 0.15 eV
S two-band with doping shrinkage = 13.179
long-junction breakdown (rough) = 3.50 MV/cm
field/breakdown field = 2.29
```
